# The Lattice Fisher-Lee Relation and the Unitarity of Scattering, part 2

A finite central region with Hermitian Hamiltonian \(H_C\) is joined to ideal leads, each a row of identical cells of length \(a\) with hopping \(-t\), \(t>0\). Scattering is elastic at real energy \(E\), away from thresholds and bound states. The question is which channel weights make the scattering matrix \(S\) unitary.

Transverse mode \(n\), whose index includes the lead, has energy \(\varepsilon_n\). It is open if \(|\varepsilon_n-E|<2t\). Then \(E=\varepsilon_n-2t\cos\theta_n\) with \(0<\theta_n<\pi\), the group speed is \(v_n\), and the flux weight \(\gamma_n=\hbar v_n/a=2t\sin\theta_n\) is an energy. The diagonal matrix of these weights is \(\gamma\).

The vectors \(a\) and \(b\) hold the incoming and outgoing amplitudes per cell. Their sum gives the open-mode amplitudes on the interface cells, where the leads meet the central region. The vector \(u_n\) is mode \(n\) placed on its interface cell. The self-energy \(\Sigma\) replaces the leads, closed channels included, in the retarded Green function

\[
G=(E-H_C-\Sigma)^{-1}. \tag{16}
\]

With \(g_{nm}=u_n^\dagger Gu_m\), wave matching gives \(b=Aa\), where \(A=-\mathbf 1+ig\gamma\). For flux amplitudes, \(S=\gamma^{1/2}A\gamma^{-1/2}\), or

\[
S_{nm}=-\delta_{nm}
+i\sqrt{\gamma_n}\,g_{nm}\sqrt{\gamma_m}. \tag{21}
\]

This is the Fisher-Lee form; the first index is the outgoing channel.

A first proof, from current conservation, gave \(S^\dagger S=SS^\dagger=\mathbf 1\). A second proof starts from

\[
G-G^\dagger=G(\Sigma-\Sigma^\dagger)G^\dagger, \tag{27}
\]

whose projection on the open modes is

\[
g-g^\dagger=-ig\gamma g^\dagger. \tag{28}
\]

One example is a single site of energy \(\varepsilon+U\) between two equal single-mode leads with site energy \(\varepsilon\). There

\[
\begin{aligned}
G^{-1}
&=E-\varepsilon-U+2te^{i\theta}\\
&=-2t\cos\theta-U+2t\cos\theta+2it\sin\theta
=i\gamma-U,
\end{aligned} \tag{22}
\]

and all four elements of \(g\) equal \(1/(i\gamma-U)\).

### Which factors does unitarity permit?

Replace \(\gamma^{1/2}\) in the Fisher-Lee form by an arbitrary positive diagonal matrix \(D\). Define \(S_D=-\mathbf 1+iX\), with \(X=DgD\). Then

\[
\begin{aligned}
S_DS_D^\dagger
&=(-\mathbf 1+iX)(-\mathbf 1-iX^\dagger)\\
&=\mathbf 1-i(X-X^\dagger)+XX^\dagger. 
\end{aligned} \tag{29}
\]

Equation (28) gives \(X-X^\dagger=-iDg\gamma g^\dagger D\). The middle term in (29) is therefore \(-Dg\gamma g^\dagger D\), while \(XX^\dagger=DgD^2g^\dagger D\). Together,

\[
S_DS_D^\dagger-\mathbf 1
=Dg(D^2-\gamma)g^\dagger D. \tag{30}
\]

The choice \(D^2=\gamma\) makes the right side zero. This is the second proof of unitarity. Equation (30) also answers the converse question. If \(g\) is invertible, the factors around \(D^2-\gamma\) can be removed, and unitarity forces

\[
D^2=\gamma,\qquad D_n=\sqrt{\hbar v_n/a}. \tag{31}
\]

In this sense the square-root velocity factors are exactly those that make the matrix unitary. Even a common scale factor is fixed, because the term \(-\mathbf 1\) is not rescaled with \(g\).

Invertibility has a physical meaning. Since \(S+\mathbf 1=i\gamma^{1/2}g\gamma^{1/2}\), the matrix \(g\) is singular if and only if \(S\) has an eigenvalue \(-1\). For the corresponding incoming state, \(b=-a\), so all open-mode amplitudes vanish on the interface cells.

When \(g\) is invertible, the channel speeds can be recovered from it. Let \(x_n\) be unknown weights and write (28) as

\[
\sum_nx_ng_{in}g_{jn}^*
=i(g-g^\dagger)_{ij}. \tag{32}
\]

These equations are linear in \(x_n\). The difference between two solutions would be a diagonal matrix \(\Delta\) with \(g\Delta g^\dagger=0\), hence \(\Delta=0\). The unique solution is \(x_n=\gamma_n\).

### A singular case

The single site in a uniform chain shows why the condition on \(g\) is needed. By (22) with \(U=0\), every element of the two-by-two matrix \(g\) is \(-i/\gamma\), where \(\gamma\) is here one number. Its determinant is zero. Choose

\[
D_1^2=\gamma(1+s),\qquad
D_2^2=\gamma(1-s),\qquad |s|<1. \tag{33}
\]

For a wave incoming in channel 1, the trial reflection amplitude is \(-1+(1+s)=s\). The trial transmission amplitude is \(D_1D_2/\gamma=\sqrt{1-s^2}\). The probabilities add to one for every \(s\), yet the true chain has no reflection.

For a singular \(g\), unitarity alone may therefore fail to determine the weights. Here it fixes the sum \(D_1^2+D_2^2\) and no more. The wave matching that led to (21) still determines them, since it calculates the amplitudes as well as their total current.

### Rescaling the amplitude matrix

A related question concerns \(A\) itself. Let \(w\) be a positive diagonal matrix and define \(S_w=w^{1/2}Aw^{-1/2}\). With \(R=w\gamma^{-1}\), this is \(S_w=R^{1/2}SR^{-1/2}\), so

\[
S_w^\dagger S_w
=R^{-1/2}S^\dagger RSR^{-1/2}. \tag{34}
\]

It equals the identity if and only if \(S^\dagger RS=R\). Multiplication from the left by \(S\), with \(SS^\dagger=\mathbf 1\), gives \(RS=SR\), or

\[
(R_n-R_m)S_{nm}=0. \tag{35}
\]

The ratio \(w_n/\gamma_n\) must be the same for any two channels joined by a nonzero scattering amplitude. It may differ between sets of channels that do not scatter into one another. A common factor in \(w\) cancels, unlike a common factor in \(D\).

For \(w=\mathbf 1\), (35) says that \(A\) is unitary if and only if no two channels of different \(\gamma\) scatter into one another. A barrier between two identical single-mode leads meets this condition. There \(A=S\), and the unitarity of \(A\) cannot reveal the weights.

### What the square root means for a packet

Consider a packet that passes from a lead with speed \(v_1\) to one with speed \(v_2\), with equal cell lengths. If its energy spread is small, the amplitude ratio \(A_{21}\) is nearly constant over the packet. The packet takes the same time to cross the junction on both sides, so its length changes by \(v_2/v_1\). The transmitted probability is the density ratio times the length ratio:

\[
|A_{21}|^2\frac{v_2}{v_1}=|S_{21}|^2. \tag{36}
\]

A potential step in a chain makes this explicit. Let the site energies be 0 on the left and \(0.8t\) on the right. For unit incoming amplitude, reflected amplitude \(r\) and transmitted amplitude \(b\), the waves at the last left site and the first right site satisfy

\[
e^{i\theta_1}+re^{-i\theta_1}=b,\qquad
1+r=be^{-i\theta_2}. \tag{37}
\]

The first relation says that the left wave, continued by one cell, agrees with the first right amplitude. The second is the same statement for the right wave continued to the left. Both follow from the Schrödinger equation at the two sites. Eliminating \(r\) gives \(b[1-e^{-i(\theta_1+\theta_2)}]=2i\sin\theta_1\), hence

\[
|A_{21}|^2=
\frac{\sin^2\theta_1}{\sin^2[(\theta_1+\theta_2)/2]}. \tag{38}
\]

Take \(\theta_1=1.2\). Equal energy on both sides requires \(\cos\theta_2=\cos\theta_1+0.4\), and the speed ratio is \(\sin\theta_2/\sin\theta_1=0.6943\). Equation (38) gives \(|A_{21}|^2=1.3093\), while \(|S_{21}|^2=1.3093\times0.69434=0.9091\). The density per cell rises, but the probability does not exceed one.

A Gaussian packet was also followed in time by diagonalizing a chain of 1200 sites. Its density had a standard deviation of 50 cells, and it started 300 cells from the step. After a time \(320\hbar/t\), the probability on the right was 0.9090. The width there was 34.99 cells, against the single-energy estimate \(50\times0.6943=34.7\). That estimate neglects the spread of speeds within the packet.

### A narrowing semiconductor channel

The example is a two-dimensional electron channel with the rough GaAs effective mass \(0.067m_e\). Its width falls from 64 to 52 nm at \(x=40\) nm; one wall is straight and the other has the step. The central region extends from \(x=0\) to 76 nm. It contains a repulsive Gaussian bump of height 6 meV and standard deviation 8 nm, centred at \((28,20)\) nm, with \(y\) measured from the straight wall. The walls are hard.

On a square grid with \(a=4\) nm, the kinetic energy gives \(t=\hbar^2/(2m^*a^2)=35.541\) meV and a site energy \(4t\). For width \(W\), the transverse sine modes have thresholds

\[
E_n=\varepsilon_n-2t
=2t\left[1-\cos\left(\frac{n\pi a}{W}\right)\right]. \tag{39}
\]

At \(E=10\) meV two channels are open on each side. They are called L1, L2, R1 and R2. Since \(E-E_n=2t(1-\cos\theta_n)\),

\[
\gamma_n=2t\sin\theta_n
=\sqrt{(E-E_n)(4t-E+E_n)}. \tag{40}
\]

For R2, with threshold 8.142 meV, this gives \(\sqrt{1.858\times140.306}=16.146\) meV. The four channels are:

| Channel | \(E_n\) (meV) | \(\gamma_n\) (meV) | \(v_n\) (\(10^5\) m/s) |
|---|---:|---:|---:|
| L1 | 1.366 | 33.955 | 2.063 |
| L2 | 5.411 | 25.127 | 1.527 |
| R1 | 2.066 | 32.635 | 1.983 |
| R2 | 8.142 | 16.146 | 0.981 |

The speeds are band slopes on the 4 nm grid. In the continuum limit the R2 threshold is 8.302 meV and the R2 speed is \(0.944\times10^5\) m/s, about 4% lower than in the table; the L1 speed is about 3% higher. Solving (32) by least squares, with \(g\) as the sole input apart from the conversion \(v=\gamma a/\hbar\), gives the same speeds to the digits shown.

The Green function was found by solving the linear equations defined by (16). The sign of an off-diagonal element depends on the arbitrary signs of the two real mode vectors; the probabilities do not. With one choice of these signs, the element for L1 into R2 is

\[
g_{\mathrm{R2,L1}}
=(0.010020-0.016977i)\ \mathrm{meV}^{-1}. \tag{41}
\]

The velocity factor is \(\sqrt{16.146\times33.955}=23.414\) meV. Multiplication by \(i\) turns the bracket into \(0.016977+0.010020i\), so

\[
S_{\mathrm{R2,L1}}=0.3975+0.2346i,
\qquad |S_{\mathrm{R2,L1}}|^2=0.213. \tag{42}
\]

The probabilities \(|S_{nm}|^2\), with incoming channels in columns, are:

| To | L1 | L2 | R1 | R2 |
|---|---:|---:|---:|---:|
| L1 | 0.005 | 0.099 | 0.683 | 0.213 |
| L2 | 0.099 | 0.095 | 0.257 | 0.550 |
| R1 | 0.683 | 0.257 | 0.036 | 0.024 |
| R2 | 0.213 | 0.550 | 0.024 | 0.212 |

Each column adds to one within rounding. The table is symmetric because \(H_C\) and the mode vectors are real here: the matrix inverted in (16) is then symmetric, and so are \(G\) and \(S\). A magnetic field can remove this symmetry while leaving \(S\) unitary.

The column sums of \(|A_{nm}|^2=|S_{nm}|^2\gamma_m/\gamma_n\) are 1.297, 1.221, 1.075 and 0.679. L1 is the fastest channel, so every ratio \(\gamma_m/\gamma_n\) in its column is at least one and its sum exceeds one. R2 is the slowest, and its sum is below one for the opposite reason.

At zero temperature and small bias, an incoming channel has \(1/(hv)\) states per unit length and energy for each spin. Multiplication by \(v\) gives a rate \(1/h\) per unit energy, independent of speed. The conductance is therefore \((2e^2/h)\mathcal T\), where \(\mathcal T\) sums \(|S_{nm}|^2\) from left to right:

\[
\mathcal T=0.6828+0.2131+0.2565+0.5501=1.7025. \tag{43}
\]

This is a conductance of about 132 µS.

### The model beside a real channel

A two-dimensional gas with a Fermi energy of 10 meV has a density \(m^*E/(\pi\hbar^2)=2.8\times10^{11}\) cm\(^{-2}\). With the geometry held fixed, grid spacings of 2, 1 and 0.5 nm give \(\mathcal T=1.7075\), 1.7106 and 1.7121. The last value is 0.6% above the 4 nm result in (43), and the slow rise has not quite ended: a 0.25 nm grid gives 1.7128, and extrapolation of the differences points to a limit near 1.713. Single probabilities move by up to about 0.015 between the 4 nm and 0.5 nm grids, so even the second decimal in the table can change by one or two units. On the 4 nm grid, averaging over the Fermi distribution at 4.2 K, with the chemical potential fixed at 10 meV, gives 1.68, about 1.2% below the value in (43). A two-band estimate with a rough gap of 1.5 eV raises the mass that relates speed to wave number, \(\hbar k/v\), by \(2(1-m^*/m_e)^2E/E_g=1.2\%\). The mass in the wave equation at fixed energy rises by half as much, which raises \(\mathcal T\) on the 4 nm grid by about 0.3% if the mass is raised uniformly, and by about 0.2% if it follows the local kinetic energy on the bump. This estimate counts the in-plane energy alone. In a real two-dimensional gas the confinement energy normal to the plane adds to it and can raise the in-plane mass by a few percent; a mass of \(0.070m_e\) gives \(\mathcal T=1.736\), about 2% above the value in (43). A rough high mobility of \(10^6\) cm\(^2\)/Vs gives a mean free path \(v m^*\mu/e=7.9\) µm for L1, about a hundred times the central length. Mobility gives little weight to small-angle scattering, however, which can mix modes over a shorter distance. Interaction is less safely neglected: for a rough relative permittivity of 13, the ratio \(r_s\) is 1.04 at the density of the unconfined gas, and about 1.2 at the lower mean density of the two-mode leads, \(2.1\times10^{11}\) cm\(^{-2}\). Neither is a small number. Here \(r_s\) is the radius of a circle that holds one electron on average, divided by the effective Bohr radius. Gate-defined walls are also smoother than the abrupt step used here. The calculation does not determine how far these two effects move the conductance. If they act as a static Hermitian potential and leave two channels open on each side, unitarity confines \(\mathcal T\) to the range from 0 to 2.

### When current leaves the model

Absorption shows how unitarity fails. Replace \(H_C\) by \(H_C-iQ\), where \(Q\) is Hermitian and has no negative eigenvalue. The matching that led to (21) is unchanged, but (27) acquires an extra term \(-2iGQG^\dagger\). Let \(u\) be the matrix whose columns are the open \(u_n\). Repeating (29) with \(D=\gamma^{1/2}\) gives

\[
SS^\dagger=\mathbf 1
-2\gamma^{1/2}u^\dagger GQG^\dagger u\gamma^{1/2}. \tag{44}
\]

The subtracted matrix has no negative eigenvalue, so flux can be lost but not gained. The velocity factors still convert amplitudes to currents correctly; what is missing is a channel for the absorbed particles. Together, the flux weights \(\gamma_n\), a Hermitian central region and a full count of the open channels ensure unitarity.
